# Why an integer charge constraint does not define a diabatic state, part 1

(Sections cited here and not found follow in the second part.)

**Question**

I want the diabatic state H⁻ + H₂ of collinear H₃⁻ along the approach coordinate, from constrained DFT. My recipe is to require two electrons on the hydride at every geometry, since that is what "H⁻" means. I assumed that the population scheme (Mulliken, Becke, Hirshfeld) is a technical detail, because the target is the same integer in all of them. Is the integer the right target at any distance? If it is not, what should replace it, and how much does the choice of weight matter?

**Answer**

The constrained state is fixed by the pair (population operator, target). The integer is the population of the undisturbed fragments in a given scheme when their mutual leakage across the partition cancels, and otherwise it forces a distorted density.

### The constrained problem

Take closed-shell generalised Kohn–Sham theory in a real basis $\chi_\mu$ with overlap matrix $S$. The occupied orbitals are the columns $c_i$ of $C$, with $C^TSC=1$, the density matrix is $P=2CC^T$, and the Fock matrix is $F=\partial E/\partial P$. A population scheme is a symmetric matrix $W$, and the population of fragment A is $N=\mathrm{Tr}(PW)$. The operators of A and B add up to $S$, so fixing $N$ also fixes the population of B. The equations hold in any consistent units; numbers are in pm and eV.

Minimise $E$ subject to $N=N_c$ and orthonormality, with multipliers $V$ and $\varepsilon$:

$$L=E[P]+V\,(\mathrm{Tr}\,PW-N_c)-2\,\mathrm{Tr}[\varepsilon\,(C^TSC-1)].$$

For symmetric $X$, $\mathrm{Tr}(X\,dP)=2\,\mathrm{Tr}[X(dC\,C^T+C\,dC^T)]=4\,\mathrm{Tr}(dC^TXC)$, and the last term varies as $-4\,\mathrm{Tr}(dC^TSC\varepsilon)$. Setting $dL=0$ for arbitrary $dC$ and dividing by 4 gives

$$(F+VW)\,C=SC\varepsilon,$$

where $\varepsilon$ can be made diagonal by rotating the occupied orbitals. The lowest orbitals are filled. A negative $V$ lowers the energy of electrons counted on A.

Follow the solution as $N_c$ changes. Adding and subtracting $VW$,

$$dE=\mathrm{Tr}(F\,dP)=\mathrm{Tr}[(F+VW)\,dP]-V\,\mathrm{Tr}(W\,dP).$$

The first term is $4\,\mathrm{Tr}(dC^TSC\varepsilon)=2\sum_i\varepsilon_i\,d(c_i^TSc_i)=0$, because the orbitals stay normalised. The second is $-V\,dN_c$. Hence

$$\frac{dE}{dN_c}=-V,\qquad \frac{d^2E}{dN_c^2}=-\frac1\chi,\qquad \chi=\frac{dN}{dV}.$$

The sign of $\chi$ follows from the minimum property. Let states 1 and 2 be global minima of $E+V_1N$ and $E+V_2N$. Each is a trial state for the other problem:

$$E_1+V_1N_1\le E_2+V_1N_2,\qquad E_2+V_2N_2\le E_1+V_2N_1 .$$

Adding the two cancels the energies and leaves $(V_1-V_2)(N_1-N_2)\le0$, so $\chi\le0$. The first inequality, applied to any trial state with population $N_1$, also shows that state 1 is the constrained minimum for the target $N_1$. Rearranged separately, the inequalities bound the energy difference:

$$-V_1(N_2-N_1)\le E_2-E_1\le -V_2(N_2-N_1).$$

An SCF procedure delivers stationary points, so in a calculation these bounds have to be checked and cannot be assumed.

### The four weights

A real-space scheme has a function $0\le w_A(\mathbf r)\le1$, $w_B=1-w_A$, and $W_{\mu\nu}=\int\chi_\mu w_A\chi_\nu\,d^3r$, so that $N=\int w_A\rho\,d^3r$.

- Becke: with $r_i$ the distance to nucleus $i$ and $R_{ij}$ the internuclear distance, $\mu_{ij}=(r_i-r_j)/R_{ij}$, $p(\mu)=\tfrac32\mu-\tfrac12\mu^3$, $s(\mu)=\tfrac12[1-p(p(p(\mu)))]$, and cells $Q_i=\prod_{j\ne i}s(\mu_{ij})$. Then $w_A=\sum_{i\in A}Q_i/\sum_iQ_i$. All three atoms here are hydrogen, and no size adjustment is used.
- Atomic Hirshfeld: the same ratio with $Q_i$ replaced by neutral-atom densities, here the exact 1s density $\propto e^{-2r_i/a_0}$, with $a_0$ the Bohr radius.
- Fragment Hirshfeld: $w_A=\rho_A/(\rho_A+\rho_B)$, with the densities of the isolated fragments in the charge states wanted.
- Mulliken: $N=\sum_{\mu\nu}a_\mu P_{\mu\nu}S_{\nu\mu}$, with $a_\mu=1$ for functions centred on A and 0 otherwise. Since $P$ and $S$ are symmetric, exchanging the dummy indices and averaging gives $W_{\mu\nu}=\tfrac12S_{\mu\nu}(a_\mu+a_\nu)$. This counts basis functions and has no $w_A(\mathbf r)$.

### What the undisturbed fragments score

A diabatic state H⁻ + H₂ should be one in which no charge has moved relative to the fragments. The simplest reference for this is the promolecule, $\rho_A+\rho_B$, with the isolated densities placed at the geometry of the complex and $\int\rho_A\,d^3r=n_A$ an integer. Using $w_A=1-w_B$ in the term with $\rho_A$,

$$N_{\rm pro}=\int w_A\rho_A\,d^3r+\int w_A\rho_B\,d^3r=n_A-\int w_B\rho_A\,d^3r+\int w_A\rho_B\,d^3r ,$$

$$\delta\equiv n_A-N_{\rm pro}=\int w_B\rho_A\,d^3r-\int w_A\rho_B\,d^3r .$$

The mismatch $\delta$ is the leak of A into the region of B minus the leak back. No electron has been transferred; the tails cross a boundary that was drawn without reference to them. The integer equals $N_{\rm pro}$ if and only if the two leaks are equal. Becke and neutral-atom weights contain no information on the charge state, so nothing enforces this equality, and both leaks vanish only in the limit of infinite separation. Two schemes have $\delta=0$ at any distance by construction. For fragment Hirshfeld, $w_B\rho_A=\rho_A\rho_B/(\rho_A+\rho_B)=w_A\rho_B$ at every point. There the integer is itself a promolecule target, with the promolecule built into the weight, which must be rebuilt for each diabatic state. For Mulliken with each fragment computed in its own basis functions, $P$ is block diagonal, the AB blocks of $W$ meet zeros, $W_{BB}=0$ and $W_{AA}=S_{AA}$, so $N_{\rm pro}=\mathrm{Tr}(P_{AA}S_{AA})=n_A$. This argument fails when the fragments are computed in the full dimer basis, since $P$ then has AB blocks.

### The price of the integer

Integrating $dE/dN_c=-V$ from $N_{\rm pro}$ to $n_A$, along a smooth branch of solutions,

$$\Delta E=E(n_A)-E(N_{\rm pro})=-\int_{N_{\rm pro}}^{n_A}V\,dN .$$

Inserting $V\approx V_{\rm pro}+(N-N_{\rm pro})/\chi$, with $\chi<0$ taken at $N_{\rm pro}$, gives to second order in $\delta$

$$\Delta E\approx -V_{\rm pro}\,\delta+\frac{\delta^2}{2|\chi|},$$

and the bounds above read $-V_{\rm pro}\delta\le\Delta E\le-V_{\rm int}\delta$, where $V_{\rm int}$ is the multiplier at the integer. $\Delta E$ pays for pushing $\delta$ more electrons into the region of A than the undisturbed fragments have there.

A small $\delta$ does not imply a small $V_{\rm int}$, because the response near $N_{\rm pro}$ shrinks with the leaks. Consider the uncoupled response, in which $F$ is held fixed. First-order perturbation theory gives $d\phi_i=-dV\sum_a\phi_a\langle a|w_A|i\rangle/(\varepsilon_a-\varepsilon_i)$ for occupied $i$ and empty $a$. With two electrons per orbital and a factor 2 from $d(\phi_i^2)=2\phi_i\,d\phi_i$,

$$\chi_0=-4\sum_{i,a}\frac{|\langle a|w_A|i\rangle|^2}{\varepsilon_a-\varepsilon_i}.$$

At large distance each occupied orbital sits on one fragment. For $i$ on A use $\langle a|w_A|i\rangle=-\langle a|w_B|i\rangle$, which holds because $\langle a|i\rangle=0$. Replace each denominator by the gap $\Delta$, its smallest value, and extend the sum over $a$ to a complete set, so that $\sum_a|\langle a|w|i\rangle|^2\le\langle i|w^2|i\rangle\le\langle i|w|i\rangle$, the last step from $0\le w\le1$. Twice the sum of $\langle i|w|i\rangle$ over the orbitals of a fragment is its leak, so

$$|\chi_0|\le\frac2\Delta\left(\int w_B\rho_A\,d^3r+\int w_A\rho_B\,d^3r\right).$$

In linear, uncoupled response the shift of the multiplier is $|\delta/\chi_0|$, which is then at least $\Delta/2$ times the ratio of the difference of the leaks to their sum. When one fragment is much more diffuse than the other, that ratio is near one, and the shift is at least about half the gap however small the leaks are. The price still vanishes with $\delta$, provided $V_{\rm int}$ and $V_{\rm pro}$ stay bounded, since the two bounds give $|\Delta E|\le\max(|V_{\rm pro}\delta|,|V_{\rm int}\delta|)$.

### What each operator can reach

The eigenvalues of $Wc=\lambda Sc$ are the populations that a single electron in the eigenfunction $\phi=\sum_\mu c_\mu\chi_\mu$ contributes. For a real-space weight $\lambda=\int w_A\phi^2d^3r/\int\phi^2d^3r$. The atomic Hirshfeld weight lies strictly between 0 and 1 everywhere. So does the Becke weight away from the lines through pairs of nuclei, because $p$ maps $(-1,1)$ into itself. Therefore $0<\lambda<1$. Expanding the occupied orbitals in the eigenfunctions gives $N=2\sum_k\lambda_kp_k$, where $p_k$ is the squared projection of eigenfunction $k$ on the occupied space, $0\le p_k\le1$, and $\sum_kp_k$ is the number of occupied orbitals. With two orbitals the maximum is twice the sum of the two largest $\lambda$, which is below 4. An integer target that puts all electrons on one fragment has no solution with these weights at any finite distance.

For Mulliken, subtract $S/2$ block by block: AA gives $S_{AA}-\tfrac12S_{AA}$, AB gives $\tfrac12S_{AB}-\tfrac12S_{AB}=0$, and BB gives $-\tfrac12S_{BB}$. With $\lambda=\tfrac12+m$ the problem is $\tfrac12\,\mathrm{diag}(S_{AA},-S_{BB})\,c=mSc$. Orthonormalise the functions within each fragment; the diagonal blocks become unit matrices and the coupling block becomes $T=S_{AA}^{-1/2}S_{AB}S_{BB}^{-1/2}$. Rotate within each fragment to the singular vectors of $T$. The problem separates into pairs with overlap $\sigma_k$, the singular values, and unpaired functions. For a pair,

$$\begin{vmatrix}\tfrac12-m&-m\sigma\\-m\sigma&-\tfrac12-m\end{vmatrix}=m^2-\tfrac14-m^2\sigma^2=0,\qquad \lambda=\frac12\pm\frac1{2\sqrt{1-\sigma^2}} .$$

An unpaired function has $m=+\tfrac12$ on A and $-\tfrac12$ on B, so $\lambda=1$ or 0. Any $\sigma>0$ puts a pair of eigenvalues outside $[0,1]$. The largest $\sigma$ is the largest overlap of a normalised function from A's set with one from B's set, so it cannot decrease when functions are added, and $\lambda$ diverges as the two sets become redundant.

This makes Mulliken charge cheap to move. Take an electron in the function $a$ of a pair $(a,b)$ and change it to $a+\eta(a-b)$, so $c_A=1+\eta$ and $c_B=-\eta$. To first order in $\eta$ the unnormalised population $c_A^2+\sigma c_Ac_B$ is $1+(2-\sigma)\eta$, and the norm $c_A^2+c_B^2+2\sigma c_Ac_B$ is $1+(2-2\sigma)\eta$. Their ratio is $1+\sigma\eta$. The added function $\eta(a-b)$ has the component $\eta(1-\sigma)a$ along $a$, which only changes the normalisation; the rest, $\eta(\sigma a-b)$, is orthogonal to $a$ and has squared norm $\eta^2(1-\sigma^2)$. A given shift of population needs $\eta\propto1/\sigma$. If the energy is stationary at $\eta=0$ and has finite curvature per unit squared norm, the cost of that shift is proportional to $(1-\sigma^2)/\sigma^2$ and vanishes as $\sigma\to1$.

The integer is the population of the undisturbed fragments only when their leaks across the partition cancel; otherwise the promolecule population $N_{\rm pro}$ is the simplest reference target, and forcing the integer distorts the density. What remains is to find, for H⁻···H₂ at several distances, how much the integer costs, how much the choice of weight matters, and how far the promolecule target is itself unique.
